# Detailed balance and transfer coefficients in Marcus–Hush–Chidsey electrode kinetics, part 3

One electron passes between a metal electrode and a nearby molecule, O when empty and R when filled, at rates $k_{\rm red}$ and $k_{\rm ox}$. Units: $\hbar=1$, energies in Ry, lengths in bohr, rates in Ry$/\hbar$. Metal levels $\varepsilon=kT\,u$, measured from the Fermi level, have density $\rho$, coupling $V$, occupation $f(\varepsilon)=1/(e^{\beta\varepsilon}+1)$, $\beta=1/kT$, and $\Gamma=2\pi|V|^2\rho$. At electrode potential $E$ the overpotential is the energy $\eta=e(E-E^0)$; $x=\beta\eta$, $\alpha_c=-d\ln k_{\rm red}/dx$, $\alpha_a=d\ln k_{\rm ox}/dx$.

Nuclei at $q$ have energies $U_O$, $U_R$; $\mu$ is the metal's electrochemical potential and $\Delta=U_R-U_O-\mu$. For any surfaces

$$k_{\rm red}=\frac1{Z_O}\int dq\,e^{-\beta U_O}\,\Gamma(\Delta)f(\Delta),\qquad k_{\rm ox}=\frac1{Z_R}\int dq\,e^{-\beta(U_R-\mu)}\,\Gamma(\Delta)[1-f(\Delta)],\tag{2}$$

with $Z_O$, $Z_R$ the integrals of the Boltzmann factors, and

$$\frac{Z_R}{Z_O}=e^{-\beta e(E-E^0)}=e^{-x}.\tag{3}$$

$$\frac{k_{\rm red}}{k_{\rm ox}}=e^{-\beta\eta}.\tag{6}$$

$$\alpha_a+\alpha_c=1\tag{7}$$

In a flat band (constant $\Gamma$), averaging over O or over the reduction integrand,

$$\alpha_c=\frac{\langle f(1-f)\rangle_O}{\langle f\rangle_O}=\langle1-f\rangle_{\rm red},\tag{8}$$

Equal harmonic wells, with force constants $K_j$ and displacements $d_j$, have $\lambda=\sum_j\tfrac12K_jd_j^2$, $\Lambda=\beta\lambda$ and

$$k_{\rm red}=\int d\varepsilon\,\Gamma(\varepsilon)f(\varepsilon)\,G(\lambda+\eta-\varepsilon),\qquad k_{\rm ox}=\int d\varepsilon\,\Gamma(\varepsilon)[1-f(\varepsilon)]\,G(\lambda-\eta+\varepsilon),\tag{5}$$

$$G(z)=\frac{1}{\sqrt{4\pi\lambda kT}}\;e^{-z^2/4\lambda kT}$$

$$\alpha_c=\frac12+\frac{x-\langle u\rangle_{\rm red}}{2\Lambda}=\frac12+\frac{\eta-\langle\varepsilon\rangle_{\rm red}}{2\lambda},\tag{11}$$

One level has reduction free energy $\Delta G=\eta-\varepsilon$; alone at $\varepsilon=0$ it gives $\alpha_c=\tfrac12+x/2\Lambda$. With a flat band (MHC), $k_{\rm red}=\Gamma/2$ at $\eta=-\lambda$, and

$$k_{\rm red}=\Gamma\,\frac{e^{-\Lambda/4}}{\sqrt{4\pi\Lambda}}\,e^{-x/2}J(x),\qquad k_{\rm ox}=\Gamma\,\frac{e^{-\Lambda/4}}{\sqrt{4\pi\Lambda}}\,e^{+x/2}J(x),\tag{9}$$

$$J(x)=\int_{-\infty}^\infty du\,\frac{e^{-(x-u)^2/4\Lambda}}{2\cosh(u/2)} .$$

$$\alpha_c=\tfrac12+cx+O(x^3),\qquad c=\frac1{2\Lambda}\left[1-\frac{\langle u^2\rangle_0}{2\Lambda}\right],\tag{12}$$

$$\int_{-\infty}^\infty du\,\frac{e^{itu}}{2\cosh(u/2)}=\frac{\pi}{\cosh\pi t},\qquad\frac1{2\cosh(u/2)}=\frac12\int_{-\infty}^\infty dt\,\frac{e^{-itu}}{\cosh\pi t},\tag{13}$$

$$J(x)=\frac{\sqrt{4\pi\Lambda}}2\int dt\,\frac{e^{-\Lambda t^2}\cos xt}{\cosh\pi t},\qquad\frac{k_{\rm red}}{\Gamma}=\frac12e^{-\Lambda/4-x/2}\int dt\,\frac{e^{-\Lambda t^2}\cos xt}{\cosh\pi t}.\tag{14}$$

$$c=\langle t^2\rangle_t>0,\qquad\ln\frac{k_{\rm red}}{k_0}=-\frac x2-\frac{cx^2}{2}+O(x^4).\tag{15}$$

Here $k_0$ is the rate at $x=0$; $\langle\cdot\rangle_0$ has weight $e^{-u^2/4\Lambda}/\cosh(u/2)$ and $\langle\cdot\rangle_t$ has $e^{-\Lambda t^2}/\cosh\pi t$. The next term of $\alpha_c$ is $-\kappa_4x^3/6$, $\kappa_4=\langle t^4\rangle_t-3\langle t^2\rangle_t^2$.

For large $\Lambda$, let $y=\pi^2/\Lambda$, $z=\pi t$ and $1/\cosh z=\sum_na_nz^{2n}$, with $a_0,\dots,a_4=1,-\tfrac12,\tfrac5{24},-\tfrac{61}{720},\tfrac{1385}{40320}$. Averaging with weight $e^{-\Lambda t^2}$ defines $Z=\langle1/\cosh\pi t\rangle_g=\sum Z_ny^n$ and $N=2\Lambda\langle t^2/\cosh\pi t\rangle_g=\sum N_ny^n$, where $Z_n=a_n(2n-1)!!/2^n$ and $N_n=(2n+1)Z_n$:

$$Z\sim1-\tfrac14y+\tfrac5{32}y^2-\tfrac{61}{384}y^3+\tfrac{1385}{6144}y^4,\qquad N\sim1-\tfrac34y+\tfrac{25}{32}y^2-\tfrac{427}{384}y^3+\tfrac{12465}{6144}y^4 .$$

For instance $Z_3=-\tfrac{61}{720}\cdot\tfrac{15}8$ and $Z_4=\tfrac{1385}{40320}\cdot\tfrac{105}{16}$. From (14) at $x=0$, $k_0/\Gamma=\tfrac12e^{-\Lambda/4}\sqrt{\pi/\Lambda}\,Z$, that is

$$k_0\sim\Gamma\sqrt{\frac{\pi}{4\Lambda}}\;e^{-\Lambda/4}\left(1-\frac y4+\frac{5y^2}{32}-\frac{61y^3}{384}+\dots\right).\tag{17}$$

The activation free energy at leading order is $\lambda/4$, the height at which the two parabolas cross at $\eta=0$, and the leading prefactor corresponds to $J(0)\to\pi$, the area under $1/[2\cosh(u/2)]$ given by (13) at $t=0$: the leading rate is $\rho\,\pi kT$ times the Marcus rate $2\pi|V|^2G(\lambda)$ of one filled level at the Fermi energy. The slope is $2\Lambda c=N/Z=\sum b_ny^n$, and matching powers in $N=Z\sum b_ny^n$ gives $b_n=N_n-\sum_{m=1}^nZ_mb_{n-m}$ with $b_0=1$:

$$b_1=-\tfrac34+\tfrac14=-\tfrac12,\qquad b_2=\tfrac{25}{32}-\tfrac4{32}-\tfrac5{32}=\tfrac12,\qquad b_3=\frac{-427+48+30+61}{384}=-\tfrac34,$$

$$b_4=\frac{12465-1152-480-488-1385}{6144}=\frac{8960}{6144}=\frac{35}{24},$$

so that

$$c\sim\frac{1}{2\Lambda}\left(1-\frac y2+\frac{y^2}2-\frac{3y^3}4+\frac{35y^4}{24}-\dots\right).\tag{18}$$

Comparison with (12), where $1/2\Lambda=y/2\pi^2$, shows $\langle u^2\rangle_0=\pi^2(1-y+\dots)$: for large $\Lambda$ the reacting levels have a root-mean-square spread approaching $\pi kT$. The series are asymptotic. The difference between $1/\cosh z$ and its partial sum through $z^{2n}$ is bounded by a constant times $z^{2n+2}$ on the whole real line (by Taylor's theorem near zero, and for large $z$ because the partial sum grows only as $z^{2n}$), so the remainders of $Z$ and $N$ are of order $y^{n+1}$. The series for $Z$ does not converge for any $y>0$: the poles at $z=\pm i\pi/2$ give $\sum a_nz^{2n}$ a finite radius of convergence, so the $a_n$ do not fall faster than geometrically, and the factor $(2n-1)!!$ outgrows any geometric sequence. The expansion parameter is $\pi^2kT/\lambda$, about ten times $kT/\lambda$. The program reproduces the coefficients by symbolic algebra and asserts at $\Lambda=200$ and $400$ that the numerical remainders of (17) and (18), divided by $y^3$ and $y^4$, match $-61/384$ and $35/24$ within a margin of order $y$.

A worked case uses round model parameters and no particular material: two modes with $K_1=0.02$ and $K_2=0.3$ Ry/bohr$^2$, displacements $d_1=1.5$ and $d_2=0.5$ bohr, $T=300$ K, and $\Gamma=10^{-8}$ Ry. The digits quoted below are those of the model integrals, kept so that the formulas can be compared with one another. The masses do not enter the classical averages and are left unspecified, but the condition $\hbar\omega_j\ll kT$ depends on them: with $\omega=\sqrt{K/M}$ the stiffer mode has $\hbar\omega=kT$ at 300 K for a mass of about 91 u and $\hbar\omega\approx2.8\,kT$ for 12 u, so it is classical only if its effective mass is very large, and the two modes are best read as a way of fixing $\lambda$. The modes contribute $\tfrac12(0.02)(1.5)^2=0.0225$ Ry and $\tfrac12(0.3)(0.5)^2=0.0375$ Ry, so $\lambda=0.0600$ Ry ($0.8163$ eV). With $kT=1.900087\times10^{-3}$ Ry, the ratio $\Gamma/kT$ is about $5\times10^{-6}$, so the condition $\Gamma\ll kT$ is well met; the gap fluctuates with standard deviation $\sqrt{2\lambda kT}=0.01510$ Ry; $\Lambda=0.0600/1.900087\times10^{-3}=31.5775$; and $y=9.86960/31.5775=0.31255$. Quadrature gives $J(0)=2.93325$, and (9) yields

$$\frac{k_0}{\Gamma}=\frac{3.72835\times10^{-4}\times2.93325}{19.9202}=5.4900\times10^{-5}.$$

Thus $k_0=5.4900\times10^{-13}$ Ry$/\hbar$, and division by the time unit $\hbar/{\rm Ry}=4.83777\times10^{-17}$ s gives $k_0=1.135\times10^4$ s$^{-1}$, against a plateau $\Gamma/\hbar=2.067\times10^8$ s$^{-1}$. The leading term of (17) is $5.87993\times10^{-5}$, and the exact rate is $0.93368$ of it; the bracket in (17) summed through $y$, $y^2$ and $y^3$ gives $0.92186$, $0.93713$ and $0.93228$, which fall alternately below and above the exact factor.

The finite-difference value of $\alpha_c(0)$ is $0.500000000$. The spread of reacting levels is $\langle u^2\rangle_0=7.71026$, well below its large-$\Lambda$ limit $9.86960$, and (12) gives

$$2\Lambda c=1-\frac{7.71026}{63.1550}=1-0.12208=0.87792,\qquad c=0.87792\times0.015834=0.013901 .$$

In terms of the overpotential, $d\alpha_c/d\eta=c/kT=7.316$ Ry$^{-1}$, or $0.538$ per volt, about 12% below the single-level slope $1/2\lambda=8.333$ Ry$^{-1}$. The partial sums of the bracket in (18) through $y$, $y^2$, $y^3$ and $y^4$ are $0.84372$, $0.89257$, $0.86967$ and $0.88359$. They alternate about $0.87792$, with errors that shrink slowly over these four sums; the last is still $0.6\%$ above the exact value. The errors do not keep shrinking as more terms are added: continuing the recursion for $b_n$ at this $y$ gives the smallest error, about $0.5\%$, for the sum through $y^6$, and the errors grow after that. The integrals (12) and (15) give $c$ without this limit. The Tafel slope of the reduction rate alone is $kT\ln10/\alpha_c$ per decade, which at $\eta=0$ is $2\times2.302585\times1.900087\times10^{-3}=8.750\times10^{-3}$ Ry, or $119$ mV per decade, independent of $\lambda$. It describes $k_{\rm red}$ and not the net current, which passes through zero there.

At $\eta=+0.004$ Ry, where $x=2.1052$, the integrals give $k_{\rm red}/\Gamma=1.85808\times10^{-5}$ and $k_{\rm ox}/\Gamma=1.52520\times10^{-4}$, whose ratio has the logarithm $-2.1052$; at $\eta=-0.004$ Ry the two values are exchanged. The transfer coefficients are $0.52926$ and $0.47074$, equal to $\tfrac12\pm0.013901\times2.1052$ in all five figures shown, while the single level gives $0.53333$ and $0.46667$. Formula (11) accounts for the difference: with $\langle\varepsilon\rangle=+0.00049$ Ry it gives $0.5+(0.004-0.00049)/0.12=0.5293$. At $\eta=-0.004$ Ry, $\ln(k_{\rm red}/k_0)=1.02178$; the Butler–Volmer term is $1.05258$, and subtracting $cx^2/2=0.03080$ gives $1.02178$. The Butler–Volmer rate is thus about 3% above the MHC rate at this overpotential.

Farther out, at $\eta=-0.02$ Ry ($x=-10.5258$), $k_{\rm red}/\Gamma=4.91924\times10^{-3}$ and $\alpha_c=0.35466$, against $0.35368$ from the linear law and $0.33333$ for a single level. The linear law is low by only $0.001$ in $\alpha_c$ at an overpotential of ten $kT$, and the sign of the deviation is the one that a positive $\kappa_4$ produces at negative $x$. At $\eta=-\lambda=-0.06$ Ry the rate is $\Gamma/2$, as shown above; the reacting levels are centred at $\langle\varepsilon\rangle=-0.01175$ Ry, so (11) gives $0.5+(-0.06+0.01175)/0.12=0.0979$, where the single level has $0$ and the linear law $0.0610$. At $\eta=-2\lambda=-0.12$ Ry the rate is $0.999945\,\Gamma$, the mean reacting level $-0.06000$ Ry coincides with the centre $\eta+\lambda$ of the Gaussian, which now lies almost wholly among filled levels, and $\alpha_c=0.00003$. The linear law ($-0.378$) and the single level ($-0.5$) have the wrong sign there. At this point the integral for oxidation gives $k_{\rm ox}/\Gamma=3.73\times10^{-28}$, and $\ln(k_{\rm red}/k_{\rm ox})=63.1550=-x$. So small a value illustrates (6) within the model and is not a prediction of a physical rate, because $1-f$ at the reacting levels is here far below $\Gamma/kT$.

The value $\tfrac12$ is in general lost when the symmetry between filled and empty levels, or between the two wells, is broken, while (6) and (7) remain. Let first the coupling vary across the band as $\Gamma(\varepsilon)=\Gamma[1+\tfrac12\tanh(\varepsilon/w)]$ with $w=0.01$ Ry. At $\eta=0$ the weight of reacting levels is the even MHC weight times $1+\tfrac12\tanh(\varepsilon/w)$. The odd term leaves the normalization unchanged, and the even term contributes nothing to the mean, so $\langle\varepsilon\rangle=\tfrac12\langle\varepsilon\tanh(\varepsilon/w)\rangle_0>0$ exactly, and (11) puts $\alpha_c(0)$ below $\tfrac12$. The computed mean is $1.07942\times10^{-3}$ Ry, giving $0.5-1.07942\times10^{-3}/0.12=0.49100$, the value also found by finite differences of the two-mode average. Replacing $\tanh s$ by $s$ would give $\langle u^2\rangle_0(kT)^2/2w=7.71026\times(1.900087\times10^{-3})^2/0.02=1.39\times10^{-3}$ Ry, which is an upper bound on the mean and not its value, since $s\tanh s<s^2$. The program asserts that $\alpha_c(0)\neq\tfrac12$ and that $k_{\rm ox}(\eta)\ne k_{\rm red}(-\eta)$ for this band. The coupling in this example grows toward higher levels and shifts the reaction slightly, to levels with a somewhat more negative $\Delta G$, where the Marcus parabola is flatter.

Let next the band be flat but the force constants differ, $U_O=\tfrac12K_Oq^2$ and $U_R-\mu=C+\tfrac12K_R(q-d)^2$. The gap is now quadratic in $q$ and its distribution is not Gaussian, so (5), (9) and (11) do not apply, while (2), (6), (7) and (8) do. The partition functions are $Z_O=\sqrt{2\pi kT/K_O}$ and $Z_R=e^{-\beta C}\sqrt{2\pi kT/K_R}$, so (3) gives $\eta=C+\tfrac12kT\ln(K_R/K_O)$: the overpotential includes a vibrational entropy and is not the offset of the minima. For $K_O=0.12$ and $K_R=0.08$ Ry/bohr$^2$, $d=1$ bohr and the same temperature, direct quadrature gives $\alpha_c(0)=0.55201$; the program asserts (6) with this $\eta$, formula (8), and the departure from $\tfrac12$. The direction and size can be estimated from the barrier alone. To leading order at low temperature $k_{\rm red}\propto e^{-\beta B}$ with $B=U_O(q^*)$ and $\Delta(q^*)=0$. Differentiating the crossing condition gives $(U_R'-U_O')\,dq^*+d\eta=0$, so $\alpha_c\simeq dB/d\eta=U_O'/(U_O'-U_R')$ at $q^*$. Neglecting the small offset $C$, the crossing between the wells has $\sqrt{K_O}\,q^*=\sqrt{K_R}\,(d-q^*)$. The slopes $K_Oq^*$ and $-K_R(d-q^*)$ then have magnitudes in the ratio $\sqrt{K_O}:\sqrt{K_R}$, and $\alpha_c\simeq1/(1+\sqrt{K_R/K_O})=1/(1+0.8165)=0.5505$. This estimate leaves out the prefactor, the thermal spread of levels and the entropy offset, and it lies $0.0015$ below the computed coefficient. For equal force constants it returns $\tfrac12$.

A degeneracy acts in a similar way. If R has $g$ equivalent states, each reached with the same $\Gamma$, then $k_{\rm red}$ and $Z_R$ are both multiplied by $g$ and (6) holds with $\eta$ counted from the new $E^0$. At that potential $g\,e^{-\beta C}=1$, so the minima are offset by $\beta C=\ln g$, and (12) evaluated at that offset gives $\alpha_c=\tfrac12+c\ln g$ to first order in $\ln g$. Three further assumptions limit the formulas in different ways. If only a fraction of the applied potential falls between metal and molecule, every $x$ above refers to the local overpotential, so that, measured against the applied potential, the transfer coefficients and their sum (7) are multiplied by that fraction, the slope of $\alpha_c$ by its square, and the Tafel slope per decade is divided by it. If $\Gamma$ is not small against $kT$ and against the inverse solvent relaxation time, the derivation of the rates (2) no longer applies and they cannot in general be relied on. If some modes have $\hbar\omega\gtrsim kT$, the classical average that produced the Gaussian of variance $2\lambda kT$ is not valid for them. None of these three cases is computed here. The program that performs the tests cited is not reproduced here; the values it prints are listed below.

## Computed values

```
1 Ry = 13.60569 eV; hbar/Ry = 4.83777e-17 s
T = 300 K; kT = 1.900087e-03 Ry; Gamma = 1e-08 Ry
K1, K2 = 0.02, 0.3 Ry/bohr^2; d1, d2 = 1.5, 0.5 bohr
lam1, lam2 = 0.0225, 0.0375 Ry
lam = 0.0600 Ry = 0.8163 eV
gap std sqrt(2 lam kT) = 0.01510 Ry
L = 31.5775; y = pi^2/L = 0.31255; exp(-L/4) = 3.72835e-04
sqrt(4 pi L) = 19.9202; J(0) = 2.93325
k0/Gamma = 5.48999e-05; leading term = 5.87993e-05
k0/leading = 0.93368; series to y^1,2,3 = 0.92186, 0.93713, 0.93228
k0 = 5.4900e-13 Ry/hbar = 1.1348e+04 1/s
plateau Gamma/hbar = 2.0671e+08 1/s
alpha_c(0) by finite difference = 0.500000000
<u^2>_0 = 7.71026 (pi^2 = 9.86960)
c = 0.013901; 1/(2L) = 0.015834; 2Lc = 0.87792
2Lc series to y^1..y^4 = 0.84372, 0.89257, 0.86967, 0.88359
d alpha_c/d eta = 7.3160 1/Ry = 0.5377 1/V
single-level 1/(2 lam) = 8.3333 1/Ry
Tafel slope of k_red at 0 = 8.75022e-03 Ry/dec = 119.05 mV/dec
eta = +0.004 Ry: x = +2.1052, k_red/G = 1.85808e-05, k_ox/G = 1.52520e-04
  ln(kr/ko) = -2.1052, <eps> = +0.00049 Ry
  alpha_c = 0.52926, 1/2+cx = 0.52926, single level = 0.53333
eta = -0.004 Ry: x = -2.1052, k_red/G = 1.52520e-04, k_ox/G = 1.85808e-05
  ln(kr/ko) = +2.1052, <eps> = -0.00049 Ry
  alpha_c = 0.47074, 1/2+cx = 0.47074, single level = 0.46667
eta = -0.020 Ry: x = -10.5258, k_red/G = 4.91924e-03, k_ox/G = 1.32004e-07
  ln(kr/ko) = +10.5258, <eps> = -0.00256 Ry
  alpha_c = 0.35466, 1/2+cx = 0.35368, single level = 0.33333
eta = -0.060 Ry: x = -31.5775, k_red/G = 5.00000e-01, k_ox/G = 9.66129e-15
  ln(kr/ko) = +31.5775, <eps> = -0.01175 Ry
  alpha_c = 0.09792, 1/2+cx = 0.06104, single level = 0.00000
eta = -0.120 Ry: x = -63.1550, k_red/G = 9.99945e-01, k_ox/G = 3.73341e-28
  ln(kr/ko) = +63.1550, <eps> = -0.06000 Ry
  alpha_c = 0.00003, 1/2+cx = -0.37792, single level = -0.50000
eta = -0.004 Ry: ln(k_red/k0) = 1.02178, -x/2 = 1.05258, -x/2-cx^2/2 = 1.02178
sloped band 1+0.5 tanh(eps/0.01 Ry): <eps>_0 = 1.07942e-03 Ry, alpha_c(0) = 0.49100
K_O, K_R = 0.12, 0.08 Ry/bohr^2, d = 1.0 bohr: alpha_c(0) = 0.55201
electrons at 1.2 T, x = 2: ln(k_red/k_ox) = -1.94521
level at kT, t = 1/Gamma: f(1-1/e) = 0.17000
  exact minus golden rule, Gamma/kT = 0.1, 0.05: 0.00687, 0.00345
c at L = 0.01, 1, 8, 200: 0.24754, 0.13934, 0.04277, 0.00244
```
